# Why Apparent Electron and Hole Barriers Sum to Less Than the Gap

Consider a model nickel contact on 4H silicon carbide at 300 K. Its current on n-type material gives an electron barrier of 1.605 eV, and its current on p-type material gives a hole barrier of 1.465 eV. The sum is 3.070 eV. The band gap is 3.260 eV, and at every point of the interface the two local barriers add to exactly that value. The missing 0.190 eV arises because the two currents pass through different parts of the same interface.

## The local barriers and the local current

Let $E_c$ and $E_v$ be the band edges at a point of the interface and $E_F$ the Fermi level of the metal. The local barriers are $\phi_n=E_c-E_F$ for electrons and $\phi_p=E_F-E_v$ for holes, so

$$\phi_n+\phi_p=E_g. \tag{1}$$

The gap $E_g$ is taken as uniform over the interface, and image-force lowering is left out until its size is estimated below. Energies are in eV, bias $V$ is in volts, and $\beta=1/kT$.

The states at the barrier top are occupied with probability $\exp[-\beta(\phi+p^2/2m_*)]$ when $\phi\gg kT$, where $m_*$ is the emission mass. With two spin states per phase-space volume $h^3$, the current density of carriers crossing in the $z$ direction is

$$J_s=\frac{2q}{h^3}\,e^{-\beta\phi}\int dp_x\,dp_y\int_0^\infty dp_z\,\frac{p_z}{m_*}\,e^{-\beta p^2/2m_*}.$$

The two transverse Gaussian integrals give $2\pi m_*kT$. In the last integral, $p_z\,dp_z/m_*$ is the differential of the kinetic energy, so the integral gives $kT$. Hence

$$J_s=A T^2e^{-\beta\phi},\qquad A=\frac{4\pi q m_*k^2}{h^3}. \tag{2}$$

Forward bias multiplies the flux from the semiconductor by $e^{\beta V}$ and leaves the opposite flux unchanged. The net current density is $J_s(e^{\beta V}-1)$. The bias factor is the same for all patches, so it does not affect the area average.

## What an apparent barrier is

Let angle brackets denote an average over the contact area. If the patches conduct in parallel and do not alter one another's barriers, their current densities average. The apparent barrier is the single number that reproduces this average with the true Richardson constant $A_n$ or $A_p$:

$$e^{-\beta\phi_n^{\rm ap}}=\langle e^{-\beta\phi_n}\rangle,\qquad
e^{-\beta\phi_p^{\rm ap}}=\langle e^{-\beta\phi_p}\rangle
=e^{-\beta E_g}\langle e^{\beta\phi_n}\rangle. \tag{3}$$

The last form uses (1). It also assumes that the n-type and p-type contacts, which are separate devices, have the same distribution of $\phi_n$.

Taking logarithms in (3) and adding gives the deficit of the sum:

$$D\equiv E_g-\phi_n^{\rm ap}-\phi_p^{\rm ap}
=kT\ln\!\left[\langle e^{-\beta\phi_n}\rangle\langle e^{\beta\phi_n}\rangle\right]. \tag{4}$$

Its sign follows from the Cauchy-Schwarz inequality:

$$1=\langle e^{-\beta\phi_n/2}\,e^{\beta\phi_n/2}\rangle^2\le
\langle e^{-\beta\phi_n}\rangle\langle e^{\beta\phi_n}\rangle .$$

Thus $D\ge0$ for any distribution. Equality requires the two factors to be proportional, which means a uniform barrier.

There is also an upper bound. An average of $e^{-\beta\phi_n}$ cannot exceed its largest value, so $\phi_n^{\rm ap}\ge\phi_{\min}$. In the same way $\phi_p^{\rm ap}\ge E_g-\phi_{\max}$. Therefore

$$0\le D\le\phi_{\max}-\phi_{\min}, \tag{5}$$

where the extremes are those of $\phi_n$.

## The Gaussian interface

Let $\phi_n=m+u$, where $m$ is the mean and $u$ has a Gaussian distribution of standard deviation $\sigma$. The electron average contains the exponent

$$-\frac{u^2}{2\sigma^2}-\beta u
=-\frac{(u+\beta\sigma^2)^2}{2\sigma^2}+\frac{\beta^2\sigma^2}{2}. \tag{6}$$

Expanding the square confirms this: its cross term is $-\beta u$, and its constant $-\beta^2\sigma^2/2$ is cancelled by the last term. The shifted Gaussian has the same area as the original, so $\langle e^{-\beta u}\rangle=e^{\beta^2\sigma^2/2}$. Changing the sign of $\beta$ gives the same value for $\langle e^{\beta u}\rangle$. Equation (3) becomes

$$e^{-\beta\phi_n^{\rm ap}}=e^{-\beta m+\beta^2\sigma^2/2},\qquad
e^{-\beta\phi_p^{\rm ap}}=e^{-\beta(E_g-m)+\beta^2\sigma^2/2},$$

and therefore

$$\phi_n^{\rm ap}=m-\frac{\sigma^2}{2kT},\qquad
\phi_p^{\rm ap}=E_g-m-\frac{\sigma^2}{2kT}. \tag{7}$$

Adding the two removes $m$:

$$\boxed{\;\phi_n^{\rm ap}+\phi_p^{\rm ap}=E_g-\frac{\sigma^2}{kT}\;} \tag{8}$$

For the example, $m=1.70$ eV, $\sigma=0.070$ eV and $kT=0.02585$ eV. Then $\sigma^2/kT=0.00490/0.02585=0.190$ eV, and each apparent barrier lies 0.095 eV below its mean of 1.70 or 1.56 eV.

## Where the two currents flow

Equation (6) also gives the distribution of the current. The electron current is spread over $\phi_n$ as a Gaussian centred at $m-\sigma^2/kT=1.51$ eV. The hole current is centred at $m+\sigma^2/kT=1.89$ eV, where the hole barrier is $3.26-1.89=1.37$ eV. Each carrier uses the patches that are low for it, and these are high for the other carrier. Equation (1) holds in both places, but the two measurements do not sample the same pairs.

The apparent barrier is higher than the barrier at the centre of the current because the favourable patches are scarce. At $u=-\beta\sigma^2$ the area density is smaller than at the mean by the factor $e^{-\beta^2\sigma^2/2}$. Written as a barrier, this factor costs $\sigma^2/2kT$, which returns half of the shift $\sigma^2/kT$.

Half of the electron current comes from barriers below its centre. With $N(x)$ the cumulative normal distribution, these occupy the area fraction $N(-\sigma/kT)=N(-2.71)$, or 0.34 %. By symmetry, an equally small area at the other end of the distribution carries half of the hole current.

## Other distributions and the tails

When the cumulant series converges, $\ln\langle e^{t\phi_n}\rangle=\sum_j\kappa_jt^j/j!$. Adding the series for $t=\beta$ and $t=-\beta$ cancels the odd terms and doubles the even ones. Equation (4) then gives

$$D=\frac{\kappa_2}{kT}+\frac{\kappa_4}{12(kT)^3}+\dots,\qquad \kappa_2=\sigma^2. \tag{9}$$

Skewness ($\kappa_3$) shifts the two apparent barriers in opposite directions and drops out of the sum. The variance law is therefore the leading term for any shape whose barriers all lie within a range small compared with $kT$. For a Gaussian, whose cumulants beyond the second vanish, it is the whole result. A small $\sigma$ alone is not enough. If one thousandth of the area lies 0.25 eV below the rest, $\sigma$ is only 8 meV and $\sigma^2/kT$ is 2.4 meV, but (4) gives $D=73$ meV at 300 K.

An interface with two equally common levels $m\pm\sigma$ shows what happens when the distribution is not narrow. The averages of $e^{-\beta u}$ and $e^{\beta u}$ both equal $\cosh(\sigma/kT)$, so

$$D=2kT\ln\cosh\frac{\sigma}{kT}. \tag{10}$$

For $\sigma\ll kT$ this tends to $\sigma^2/kT$. For $\sigma\gg kT$ it tends to $2\sigma-2kT\ln2$, which respects (5). With the example's $\sigma$ at 300 K it gives 0.104 eV, against 0.190 eV for the Gaussian. The same variance thus gives different deficits, because the Gaussian has deeper patches.

A real distribution also ends somewhere. Cut the Gaussian at $\pm c\sigma$, set $s=\sigma/kT$ and $x=u/\sigma$, and complete the square as in (6). The variable $y=x+s$ then runs from $s-c$ to $s+c$. After division by the retained area $2N(c)-1$,

$$\langle e^{-\beta u}\rangle=e^{s^2/2}\,\frac{N(s+c)-N(s-c)}{2N(c)-1}.$$

The average for holes is equal by symmetry, so

$$D=\frac{\sigma^2}{kT}+2kT\ln\frac{N(s+c)-N(s-c)}{2N(c)-1}. \tag{11}$$

A cut at $4\sigma$ gives 0.184 eV and a cut at $3\sigma$ gives 0.165 eV. The current is centred $2.71\sigma$ from the mean, so the Gaussian must persist well beyond that point. Cooling moves the centre further out. By (5), the $1/T$ growth in (8) must fail at low temperature if the barriers have a finite range.

A finite contact samples the tail unevenly. A contact of 150 µm radius holds 90,000 patches of 500 nm radius, by the ratio of areas. In 200 random interfaces of this size, with independent patches and the same patches serving both carriers, the median deficit is 0.188 eV and the 10-90 % range is 0.185 to 0.193 eV; another set of random interfaces can move these values by about 0.001 eV.

## Temperature and Richardson plots

The gap shrinks on heating. The example uses a constant slope of $-3.0\times10^{-4}$ eV/K, although the slope of a real gap varies with temperature, and keeps $m$ and $\sigma$ fixed. Fixing $m$ assigns the whole change to the mean hole barrier; this choice affects the separate barriers but not their sum.

| $T$ (K) | $E_g$ (eV) | Apparent sum (eV) | $D$ (eV) |
|---|---|---|---|
| 300 | 3.260 | 3.070 | 0.190 |
| 400 | 3.230 | 3.088 | 0.142 |
| 500 | 3.200 | 3.086 | 0.114 |

The deficit falls as $1/T$, but the sum itself rises and then falls slightly. Differentiating (8) gives $dE_g/dT+\sigma^2/kT^2$, which vanishes at $T=[\sigma^2/(k|dE_g/dT|)]^{1/2}\approx435$ K. Near this temperature the shrinking gap hides the changing deficit. If the 300 K gap were used at 500 K, the deficit would appear to be 0.174 eV instead of 0.114 eV.

A Richardson plot yields a different quantity, the activation energy $\epsilon=-d\ln(J_s/T^2)/d\beta$. From (2) and (7), $\ln(J_s/T^2)=\ln A_n-\beta m+\beta^2\sigma^2/2$ for electrons. Since $\beta\,d/d\beta=-T\,d/dT$, and $\sigma$ is held constant,

$$\epsilon_n=m-T\frac{dm}{dT}-\frac{\sigma^2}{kT}.$$

The hole result has $E_g-m$ in place of $m$. Adding the two gives

$$\epsilon_n+\epsilon_p=E_g-T\frac{dE_g}{dT}-\frac{2\sigma^2}{kT}. \tag{12}$$

The variance term is twice that in (8), because the variance moves each slope energy by the full displacement of the current's centre, $\sigma^2/kT$, with nothing returned for the scarcity of the patches. A slope also contains the temperature derivative of the barrier, which here raises the hole value by 0.090 eV. This figure depends on the assumed constant slope: common Varshni fits for 4H-SiC give about $-2.2\times10^{-4}$ eV/K at 300 K, which would make it about 0.065 eV, while the maximum of the apparent sum would move only to about 440-445 K. At 300 K the first two terms give 3.350 eV and the sum of slopes is 2.971 eV.

The scarcity appears in the intercept. For constant $m$, extrapolating the tangent to $\beta=0$ adds $\beta\epsilon_n$ to the logarithm and leaves $\ln A_n-\beta^2\sigma^2/2$. The apparent Richardson constant of the electrons is then 3.7 instead of 144 A cm$^{-2}$ K$^{-2}$.

## When patches stop acting independently

A small low patch is screened by its surroundings. Let the mean band bending be $U$ over a depletion width $W$, and let a disc of radius $R$ lie lower by $\Delta$. The disc adds a solution of Laplace's equation in the half-space, if the change in the depletion edge is neglected. On the axis, the Poisson integral is

$$-\Delta\int_0^R\frac{z\,r\,dr}{(r^2+z^2)^{3/2}}
=-\Delta\left(1-\frac{z}{\sqrt{z^2+R^2}}\right).$$

The band edge on the axis is this term plus $U(1-z/W)^2$. Its slope at the interface is $-2U/W+\Delta/R$. If the slope is positive, a higher barrier forms inside the semiconductor and the patch is pinched off. The slope at the centre of the patch is not positive when

$$R\ge R_{\min}=\frac{\Delta W}{2U}. \tag{13}$$

Take 0.80 V forward bias, a doping of $10^{16}$ cm$^{-3}$, a static relative permittivity of 9.7, a bulk Fermi level 0.20 eV from the majority band edge, and $\Delta=\sigma^2/kT$, the depth of the patches that matter. Then $U$ is the mean barrier less 0.20 eV and less the bias. On the n-type side $U=0.700$ eV and $W=274$ nm, so $R_{\min}=0.190\times274/1.400\approx37$ nm. On the p-type side it is about 41 nm. Patches of 20 nm radius would have their barriers raised by 39 and 48 meV, which reduces the deficit. Since $W\propto\sqrt U$, $R_{\min}\propto U^{-1/2}$ grows with forward bias, and the barriers of small patches then depend on bias.

Large patches are still pinched near their rims. At a distance $d$ inside a straight edge, the higher region contributes a slope $\Delta/\pi d$, so the rim is about $R_{\min}/\pi$ wide. For a 500 nm patch it covers about 5 % of the area, a change of order $0.05\,kT\approx1$ meV.

## The model beside a real contact

The gap, doping, mean barriers and spread are rough typical values for nickel on 4H-SiC; none is meant to be far from practice. At 0.80 V the model current density on the n-type side is $3.9\times10^{-7}$ A/cm$^2$. The zero-bias saturation current is smaller by $e^{30.9}$, so it has to be found by extrapolating the forward current. Even at 0.60 V, an n-type contact of 150 µm radius carries only about 0.1 pA in this model, so the low end of the forward range needs a very sensitive measurement.

Among the transport corrections estimated in this section, the largest is image-force lowering. In a field $F$ the added potential energy is $-q/(16\pi\varepsilon z)-Fz$ in eV. Its maximum, at $z=\sqrt{q/16\pi\varepsilon F}$, is $-\sqrt{qF/4\pi\varepsilon}$. With the fields of wide conducting patches, about 0.04 MV/cm, this lowers the electron barrier by 25.5 meV and the hole barrier by 23.5 meV, which reduces the sum by 0.049 eV. A uniform interface would show a reduction of similar size. These values apply when the current at 0.80 V is extrapolated to zero bias with the ideal factor $e^{\beta V}$. The lowering itself shrinks with forward bias, so a straight line fitted to $\ln J$ between 0.60 and 0.80 V and extended to zero bias gives a larger reduction of the sum, about 0.068 eV. If the whole deficit were attributed to inhomogeneity, the inferred $\sigma$ would be 0.079 eV in the first case and 0.082 eV in the second, instead of 0.070 eV. These values use the static permittivity in the image term; with a high-frequency value of about 6.6 the two reductions become about 0.059 and 0.083 eV.

For the bare barrier, without the image force, a WKB estimate that ignores reflection above the barrier gives a tunnelling reduction of the sum of 0.019 eV with a tunnelling mass of 0.4 $m_0$ for both carriers, or about 0.016 eV with masses of 0.33 and 1.6 $m_0$ for electrons and holes along the $c$ axis. This should not be added in full to the image lowering, because the image force removes the sharp, thin top through which much of that tunnelling passes; the same estimate for the rounded barrier leaves about 0.007 eV. Diffusion-limited supply, also estimated for the bare barrier, raises the sum by about 0.018 eV, or by about 0.022 eV when the image force is included in the barrier shape. The two bare-barrier numbers are similar, but they should not be taken to cancel in a real contact. Quantum reflection at the metal is left out; it acts like a smaller Richardson constant and raises the apparent barriers. An error of a factor 2 in either Richardson constant moves that barrier by 18 meV. The estimates for series resistance, depletion-layer recombination and degeneracy are negligible here, and the field is about 2 % of a rough breakdown field of 2 MV/cm. These estimates set the free-carrier density equal to the doping. Aluminium acceptors in 4H-SiC are only partly ionized at 300 K, which raises the series resistance of the p-type layer a few times but leaves it negligible at these currents. It also places the p-side Fermi level about 0.22 to 0.24 eV above the valence band instead of 0.20 eV, which raises $R_{\min}$ there by 1 to 2 nm.

The assumption most open to doubt in real devices is that the two contacts have the same interface. Surface preparation and annealing, which can form nickel silicides, may differ between n-type and p-type samples. If the mean electron barriers are $m_n$ and $m_p$ under the two contacts, with spreads $\sigma_n$ and $\sigma_p$, adding the separate results in (7) gives

$$\phi_n^{\rm ap}+\phi_p^{\rm ap}=E_g+(m_n-m_p)-\frac{\sigma_n^2+\sigma_p^2}{2kT}. \tag{14}$$

A mismatch of 50 meV in the means moves the sum by 50 meV, about a quarter of the predicted deficit. A deficit at one temperature therefore does not establish a variance. For a Gaussian spread, stronger evidence is a part of the deficit that varies as $1/T$, found with the gap appropriate to each temperature and after correction for the other transport effects. The numerical output below lists most of the individual estimates.

## Values computed for the example and the checks

```
Mean electron barrier: 1.70 eV
Mean hole barrier, 300 K: 1.56 eV
Barrier standard deviation: 0.070 eV
Gap slope: -3.0e-04 eV/K
Thermal energy, 300 K: 0.02585 eV
sigma/kT, 300 K: 2.708
Richardson constant n, p: 144.2, 96.1 A/cm2K2
300 K: gap 3.260, apparent n 1.6052, p 1.4652 eV
300 K: sum 3.0705, deficit 0.1895 eV
400 K: gap 3.230, apparent n 1.6289, p 1.4589 eV
400 K: sum 3.0878, deficit 0.1422 eV
500 K: gap 3.200, apparent n 1.6431, p 1.4431 eV
500 K: sum 3.0863, deficit 0.1137 eV
Electron current centred at phi_n = 1.5105 eV
Hole current centred at phi_n = 1.8895 eV
Area carrying half the electron current: 0.34 %
Richardson slope energies n, p: 1.5105, 1.4605 eV
Sum of slope energies: 2.9709 eV
Linearly extrapolated gap: 3.350 eV
Tangent Richardson constant n: 3.69 A/cm2K2
Deficit, two equal levels, same sigma: 0.1044 eV
Deficit, Gaussian cut at 3 sigma: 0.1645 eV
Deficit, Gaussian cut at 4 sigma: 0.1842 eV
Contact radius 150 um, patch radius 500 nm
Patches per contact: 90000
Random contacts, median deficit: 0.1884 eV
Random contacts, 10-90 % range: 0.1848 to 0.1934 eV
Doping 1e+16 cm-3, forward bias 0.80 V
n: mean bending 0.700 eV, width 274 nm
n: conducting-patch field 0.0436 MV/cm, 2.2 % of breakdown
n: image lowering 25.5 meV, WKB tunnelling 9.8 meV
n: diffusion raises barrier by 2.9 meV
n: least unpinched patch radius 37.1 nm, pinched rim 4.7 %
n: barrier rise of 20 nm patch 39.2 meV
n: current density 3.85e-07 A/cm2, recombination 9.5e-19 A/cm2
n: series voltage drop 3.0e-10 V
p: mean bending 0.560 eV, width 245 nm
p: conducting-patch field 0.0372 MV/cm, 1.9 % of breakdown
p: image lowering 23.5 meV, WKB tunnelling 8.8 meV
p: diffusion raises barrier by 14.5 meV
p: least unpinched patch radius 41.5 nm, pinched rim 5.3 %
p: barrier rise of 20 nm patch 47.8 meV
p: current density 5.78e-05 A/cm2, recombination 8.5e-19 A/cm2
p: series voltage drop 3.6e-07 V
Image lowering, both sides: 0.0489 eV
Tunnelling, both sides: 0.0186 eV
Diffusion, both sides (opposite sign): 0.0175 eV
Sigma inferred if image lowering ignored: 0.0785 eV
Barrier error for factor 2 in A: 17.9 meV
Bulk degeneracy factor exp(-depth/kT): 4.4e-04
```
